# Reverse barriers from the alane-ethene complex and from separated products: a numerical check

```python
"""
Result under test: for AlH3 + C2H4 -> AlH2C2H5 (reverse beta-hydride elimination)
  barrier from separated products = barrier from pi complex - binding energy,
with a four-centre saddle joined downhill to the pi complex and to ethylalane.
Geometries: density-fitted HF/3-21G(*).  The 'weigend' fitting set is made for
Coulomb terms only but is used here for exchange too, which distorts structures:
free alane has Al-H 1.540 angstrom with fitting and 1.584 without.  The saddle,
the complex and the descents belong to the fitted surface; without fitting, the
gradient at this saddle reaches 0.027 hartree/bohr.  The resulting error in the
barriers is not known.
Energies: HF, MP2, CCSD(T) in 6-31G(d),
pure d functions, frozen cores.  Positions are in bohr, energies in hartree.
Atom order of the ten-atom system: Al, C alpha (bound to Al), C beta,
migrating H, two H on Al, two H on C alpha, two H on C beta; mirror plane z = 0.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, mp, cc, ao2mo, lib

lib.num_threads(1)
PC = const.physical_constants
ANGSTROM = PC['Bohr radius'][0] * 1e10
KJMOL = PC['Hartree energy'][0] * const.N_A / 1000
WAVENUMBER = PC['hartree-inverse meter relationship'][0] / 100
MASS_UNIT = const.atomic_mass / const.m_e

SMALL = {name: gto.basis.load('3-21g', name) for name in ('H', 'C', 'Al')}
SMALL['Al'] = SMALL['Al'] + [[2, [0.325, 1.0]]]
densities = {}


def show(text):
    print(text, flush=True)


def molecule(symbols, position, basis):
    atoms = [(s, tuple(p)) for s, p in zip(symbols, position.reshape(-1, 3))]
    return gto.M(atom=atoms, unit='Bohr', basis=basis, verbose=0)


def surface(symbols, position, slope=True):
    """Density-fitted HF/3-21G(*) energy and, if asked, its gradient."""
    field = scf.RHF(molecule(symbols, position, SMALL))
    field = field.density_fit(auxbasis='weigend')
    field.conv_tol, field.conv_tol_grad = 1e-9, 1e-5
    field.conv_check = False
    energy = field.kernel(dm0=densities.get(len(symbols)))
    assert field.converged
    densities[len(symbols)] = field.make_rdm1()
    if not slope:
        return energy
    return energy, field.nuc_grad_method().kernel().ravel()


def internal_directions(position, mirror):
    """Orthonormal mirror-keeping displacements without rigid motions."""
    xyz = position.reshape(-1, 3)
    centred = xyz - xyz.mean(axis=0)
    rigid = [np.tile(a, len(xyz)) for a in np.eye(3)]
    rigid += [np.cross(a, centred).ravel() for a in np.eye(3)]
    frame = np.linalg.qr(np.array(rigid).T)[0]
    unit = np.eye(position.size)
    keep = (unit - frame @ frame.T) @ (unit + mirror) / 2
    weight, vectors = np.linalg.eigh((keep + keep.T) / 2)
    return vectors[:, weight > 0.5]


def relax(symbols, position, hessian, cycles, tolerance):
    """Damped BFGS descent; returns position, energy, largest gradient."""
    energy, grad = surface(symbols, position)
    trust = 0.6
    for _ in range(cycles):
        if abs(grad).max() < tolerance:
            break
        step = -np.linalg.solve(hessian, grad)
        step *= min(1.0, trust / np.linalg.norm(step))
        new_energy, new_grad = surface(symbols, position + step)
        change, model = new_grad - grad, hessian @ step
        curved, expected = change @ step, step @ model
        if curved < 0.2 * expected:
            mix = 0.8 * expected / (expected - curved)
            change = mix * change + (1 - mix) * model
        hessian = (hessian + np.outer(change, change) / (change @ step)
                   - np.outer(model, model) / expected)
        if new_energy < energy + 1e-6:
            position, energy, grad = position + step, new_energy, new_grad
            trust = min(0.8, 1.3 * trust)
        else:
            trust = 0.4 * np.linalg.norm(step)
    return position, energy, abs(grad).max()


def bond(position, i, j):
    xyz = position.reshape(-1, 3)
    return np.linalg.norm(xyz[i] - xyz[j]) * ANGSTROM


def describe(name, position):
    show(f'{name}: x, y, z in angstrom (H off the plane occur at +z and -z)')
    labels = ('Al', 'C alpha', 'C beta', 'H migrating', 'H on Al',
              'H on C alpha', 'H on C beta')
    for label, k in zip(labels, (0, 1, 2, 3, 4, 6, 8)):
        x, y, z = position.reshape(-1, 3)[k] * ANGSTROM
        show(f'  {label}: {x:.4f}, {y:.4f}, {abs(z):.4f}')
    show(f'  Al-C alpha {bond(position, 0, 1):.3f}, Al-C beta '
         f'{bond(position, 0, 2):.3f}, C-C {bond(position, 1, 2):.3f} angstrom')
    show(f'  Al-H migrating {bond(position, 0, 3):.3f}, '
         f'C beta-H migrating {bond(position, 2, 3):.3f} angstrom')


def levels(symbols, position, basis, core, triples=True, integrals=None):
    """Total energies [HF, MP2, CCSD(T)], the HF object, T1 diagnostic."""
    field = scf.RHF(molecule(symbols, position, basis))
    field.conv_tol = 1e-10
    if integrals is not None:
        field._eri = integrals
    field.kernel()
    assert field.converged
    second = mp.MP2(field, frozen=core).kernel()[0]
    result, t1_size = [field.e_tot, field.e_tot + second], None
    if triples:
        solver = cc.CCSD(field, frozen=core)
        solver.conv_tol = 1e-6
        solver.kernel()
        assert solver.converged
        result.append(solver.e_tot + solver.ccsd_t())
        t1_size = np.linalg.norm(solver.t1) / np.sqrt(2 * len(solver.t1))
    return np.array(result), field, t1_size


show('Geometries HF/3-21G(*), density fitted; energies 6-31G(d), frozen core')

# ---- saddle search from a rough four-centre geometry ----
ATOMS = ['Al', 'C', 'C'] + ['H'] * 7
saddle = np.array([
    [0, 0, 0], [2.10, 0, 0], [1.807, 1.379, 0], [0.183, 1.670, 0],
    [-0.636, -0.477, 1.377], [-0.636, -0.477, -1.377],
    [2.520, -0.410, 0.912], [2.520, -0.410, -0.912],
    [1.970, 1.910, 0.926], [1.970, 1.910, -0.926]]).ravel() / ANGSTROM
partner = [0, 1, 2, 3, 5, 4, 7, 6, 9, 8]
reflection = np.kron(np.eye(10)[partner], np.diag([1, 1, -1]))
kept = internal_directions(saddle, reflection)
energy, grad = surface(ATOMS, saddle)
columns = [(surface(ATOMS, saddle + 0.02 * b)[1] - grad) / 0.02 for b in kept.T]
block = kept.T @ np.array(columns).T
hess = kept @ (block + block.T) @ kept.T / 2
hess = hess + 0.05 * (np.eye(30) - kept @ kept.T)   # unused directions made stiff
for _ in range(25):
    if abs(grad).max() < 4e-4:
        break
    curvature, modes = np.linalg.eigh(hess)
    move = -(modes.T @ grad) / np.maximum(abs(curvature), 0.004)
    move[0] *= -1
    step = modes @ move
    step *= min(1.0, 0.35 / np.linalg.norm(step))
    energy, new_grad = surface(ATOMS, saddle + step)
    miss = new_grad - grad - hess @ step
    s2, sm = step @ step, step @ miss
    share = sm**2 / (s2 * (miss @ miss))
    powell = ((np.outer(miss, step) + np.outer(step, miss)) / s2
              - sm * np.outer(step, step) / s2**2)
    # share / sm is written out so that sm = 0 causes no division by zero
    hess = (hess + sm / (s2 * (miss @ miss)) * np.outer(miss, miss)
            + (1 - share) * powell)
    saddle, grad = saddle + step, new_grad
saddle_force = abs(grad).max()
describe('saddle', saddle)
assert saddle_force < 4e-4

# ---- curvature along the reaction mode: gradients against energies ----
path = np.linalg.eigh(hess)[1][:, 0]
shift = 0.06
low, grad_low = surface(ATOMS, saddle - shift * path)
high, grad_high = surface(ATOMS, saddle + shift * path)
slope_change = (grad_high - grad_low) / (2 * shift)
gradient_curvature = path @ slope_change
energy_curvature = (low + high - 2 * energy) / shift**2
assert energy_curvature < 0
assert (abs(energy_curvature - gradient_curvature)
        < 0.1 * abs(gradient_curvature) + 0.002)
miss = slope_change - hess @ path
hess = (hess + np.outer(miss, path) + np.outer(path, miss)
        - (miss @ path) * np.outer(path, path))

kept = internal_directions(saddle, reflection)
inner = kept.T @ hess @ kept
assert np.sum(np.linalg.eigvalsh(inner) < 0) == 1
mass = molecule(ATOMS, saddle, SMALL).atom_mass_list(isotope_avg=True)
root = np.sqrt(np.repeat(mass, 3) * MASS_UNIT)
lowest = np.linalg.eigvalsh(kept @ inner @ kept.T / np.outer(root, root))[0]
imaginary = np.sqrt(-lowest) * WAVENUMBER
show(f'saddle: largest gradient {saddle_force:.1e} hartree/bohr, '
     f'imaginary wavenumber {imaginary:.0f}i cm^-1')
show(f'saddle curvature: gradients {gradient_curvature:.4f}, '
     f'energies {energy_curvature:.4f} hartree/bohr^2')

# ---- descend on both sides of the saddle ----
if bond(saddle + 0.1 * path, 2, 3) < bond(saddle, 2, 3):
    path = -path
curvature, modes = np.linalg.eigh(hess)
positive = modes @ np.diag(np.maximum(abs(curvature), 0.01)) @ modes.T
pi_complex, complex_surface, complex_force = relax(
    ATOMS, saddle + 0.5 * path, positive, 40, 5e-4)
describe('pi complex', pi_complex)
assert complex_force < 5e-4
assert bond(pi_complex, 2, 3) > 1.9 and bond(pi_complex, 1, 2) < 1.40
assert 2.2 < min(bond(pi_complex, 0, 1), bond(pi_complex, 0, 2))
assert max(bond(pi_complex, 0, 1), bond(pi_complex, 0, 2)) < 3.5

ALANE, ETHENE = [0, 3, 4, 5], [1, 2, 6, 7, 8, 9]
xyz = pi_complex.reshape(-1, 3)
axis = (xyz[1] + xyz[2]) / 2 - xyz[0]
axis /= np.linalg.norm(axis)
rises = []
for distance in (-0.15, 0.15):
    moved = xyz.copy()
    moved[ETHENE] += distance / ANGSTROM * axis
    rises.append(surface(ATOMS, moved.ravel(), False) - complex_surface)
assert min(rises) > 0
turned = xyz.copy()
turn = Rotation.from_rotvec(np.pi / 6 * axis)
turned[ALANE] = xyz[0] + turn.apply(xyz[ALANE] - xyz[0])
rotation_cost = surface(ATOMS, turned.ravel(), False) - complex_surface
show(f'complex, ethene moved 0.15 angstrom in / out: rise '
     f'{rises[0] * KJMOL:.2f} / {rises[1] * KJMOL:.2f} kJ/mol')
show(f'complex, AlH3 turned rigidly by 30 degrees: {rotation_cost * KJMOL:.2f} kJ/mol')

ethyl_side = relax(ATOMS, saddle - 0.5 * path, positive, 5, 2e-3)[0]
show(f'ethylalane side after partial descent: C beta-H {bond(ethyl_side, 2, 3):.3f}, '
     f'Al-H {bond(ethyl_side, 0, 3):.3f} angstrom')
assert bond(ethyl_side, 2, 3) < 1.30
assert bond(ethyl_side, 0, 3) > bond(saddle, 0, 3)

# ---- separated products ----
alane_atoms, ethene_atoms = ['Al'] + ['H'] * 3, ['C'] * 2 + ['H'] * 4
angles = np.arange(3) * 2 * np.pi / 3
ring = 1.59 * np.array([np.cos(angles), np.sin(angles), 0 * angles]).T
alane = np.vstack([np.zeros(3), ring]).ravel() / ANGSTROM
ethene = np.array([[0.658, 0, 0], [-0.658, 0, 0],
                   [1.226, 0.913, 0], [1.226, -0.913, 0],
                   [-1.226, 0.913, 0], [-1.226, -0.913, 0]]).ravel() / ANGSTROM
alane, _, force_a = relax(alane_atoms, alane, 0.4 * np.eye(12), 20, 3e-4)
ethene, _, force_e = relax(ethene_atoms, ethene, 0.4 * np.eye(18), 20, 3e-4)
assert max(force_a, force_e) < 3e-4
show(f'free alane Al-H {bond(alane, 0, 1):.3f}, '
     f'free ethene C-C {bond(ethene, 0, 1):.3f} angstrom')

# ---- energies at the three levels ----
BIG = '6-31g*'
e_alane, alane_field, _ = levels(alane_atoms, alane, BIG, 5)
e_ethene, _, _ = levels(ethene_atoms, ethene, BIG, 2)
e_saddle, saddle_field, t1_saddle = levels(ATOMS, saddle, BIG, 7)
e_complex, complex_field, t1_complex = levels(ATOMS, pi_complex, BIG, 7)
from_complex = (e_saddle - e_complex) * KJMOL
from_products = (e_saddle - e_alane - e_ethene) * KJMOL
binding = (e_alane + e_ethene - e_complex) * KJMOL
show('Total energies in hartree: HF, MP2, CCSD(T)')
for name, e in (('saddle', e_saddle), ('pi complex', e_complex),
                ('AlH3', e_alane), ('C2H4', e_ethene)):
    show(f'  {name}: {e[0]:.6f}, {e[1]:.6f}, {e[2]:.6f}')
show(f'T1 diagnostic: saddle {t1_saddle:.4f}, complex {t1_complex:.4f}')
for k, name in enumerate(('HF', 'MP2', 'CCSD(T)')):
    show(f'{name}: barrier from complex {from_complex[k]:.1f}, from products '
         f'{from_products[k]:.1f}, binding {binding[k]:.1f} kJ/mol')
kcal = const.calorie
show(f'CCSD(T) barriers: from complex {from_complex[2] / kcal:.1f}, '
     f'from products {from_products[2] / kcal:.1f} kcal/mol')
for i, j, name in ((1, 0, 'MP2 minus HF'), (2, 0, 'CCSD(T) minus HF'),
                   (1, 2, 'MP2 minus CCSD(T)')):
    show(f'{name}: barrier from complex {from_complex[i] - from_complex[j]:.1f}, '
         f'from products {from_products[i] - from_products[j]:.1f}, '
         f'binding {binding[i] - binding[j]:.1f} kJ/mol')
assert max(t1_saddle, t1_complex) < 0.02
assert np.all(binding > 0)

# ---- MP2 by an explicit orbital sum for AlH3 ----
filled = alane_field.mo_occ > 0
occupied = alane_field.mo_coeff[:, filled][:, 5:]
virtual = alane_field.mo_coeff[:, ~filled]
eo, ev = alane_field.mo_energy[filled][5:], alane_field.mo_energy[~filled]
pairs = ao2mo.kernel(alane_field.mol, (occupied, virtual, occupied, virtual),
                     compact=False).reshape(len(eo), len(ev), len(eo), len(ev))
gaps = (eo[:, None, None, None] - ev[None, :, None, None]
        + eo[None, None, :, None] - ev[None, None, None, :])
explicit = np.sum(pairs * (2 * pairs - pairs.transpose(0, 3, 2, 1)) / gaps)
show(f'AlH3 MP2 correlation energy: explicit sum {explicit:.6f}, '
     f'library {e_alane[1] - e_alane[0]:.6f} hartree')
assert abs(explicit - (e_alane[1] - e_alane[0])) < 1e-7

# ---- counterpoise: fragments with and without the partner's functions ----
# The full set of basis functions is unchanged, so its integrals are reused.
for name, place, full in (('complex', pi_complex, complex_field),
                          ('saddle', saddle, saddle_field)):
    total = np.zeros(2)
    for group, core in ((ALANE, 5), (ETHENE, 2)):
        names = [s if i in group else 'ghost-' + s for i, s in enumerate(ATOMS)]
        own = levels([ATOMS[i] for i in group],
                     place.reshape(-1, 3)[group].ravel(), BIG, core, False)[0]
        total += own - levels(names, place, BIG, core, False, full._eri)[0]
    total *= KJMOL
    show(f'basis superposition at {name}: HF {total[0]:.1f}, MP2 {total[1]:.1f} kJ/mol')
    assert min(total) > 0

# ---- size consistency of all three methods, minimal basis ----
far_ethene = (ethene.reshape(-1, 3) + [0, 0, 60.0]).ravel()
far = levels(alane_atoms + ethene_atoms, np.append(alane, far_ethene), 'sto-3g', 7)[0]
parts = (levels(alane_atoms, alane, 'sto-3g', 5)[0]
         + levels(ethene_atoms, ethene, 'sto-3g', 2)[0])
size_error = abs(far - parts).max() * KJMOL
show(f'largest size-consistency error, STO-3G: {size_error:.4f} kJ/mol')
assert size_error < 0.05

# ---- tunnelling at a rough deposition temperature ----
temperature = 550.0
ratio = const.h * const.c * 100 * imaginary / (const.k * temperature)
wigner = 1 + ratio**2 / 24
tunnel_shift = const.R * temperature * np.log(wigner) / 1000
show(f'Wigner factor at {temperature:.0f} K {wigner:.2f}, '
     f'equivalent barrier lowering {tunnel_shift:.1f} kJ/mol')
show('no test failed')
```

Output:

```
Geometries HF/3-21G(*), density fitted; energies 6-31G(d), frozen core
saddle: x, y, z in angstrom (H off the plane occur at +z and -z)
  Al: 0.0486, 0.0604, 0.0000
  C alpha: 2.0775, -0.0134, 0.0000
  C beta: 1.8460, 1.3605, 0.0000
  H migrating: 0.1003, 1.6768, 0.0000
  H on Al: -0.4566, -0.4488, 1.3645
  H on C alpha: 2.3994, -0.4703, 0.9165
  H on C beta: 1.9201, 1.9244, 0.9077
  Al-C alpha 2.030, Al-C beta 2.218, C-C 1.393 angstrom
  Al-H migrating 1.617, C beta-H migrating 1.774 angstrom
saddle: largest gradient 6.6e-05 hartree/bohr, imaginary wavenumber 903i cm^-1
saddle curvature: gradients -0.0866, energies -0.0869 hartree/bohr^2
pi complex: x, y, z in angstrom (H off the plane occur at +z and -z)
  Al: -0.1371, 0.3152, 0.0001
  C alpha: 2.2575, -0.0134, 0.0000
  C beta: 2.0454, 1.3008, 0.0002
  H migrating: -0.5509, 1.8095, 0.0002
  H on Al: -0.2674, -0.4579, 1.3334
  H on C alpha: 2.3717, -0.5616, 0.9144
  H on C beta: 1.9870, 1.8607, 0.9133
  Al-C alpha 2.417, Al-C beta 2.395, C-C 1.331 angstrom
  Al-H migrating 1.551, C beta-H migrating 2.646 angstrom
complex, ethene moved 0.15 angstrom in / out: rise 6.13 / 4.13 kJ/mol
complex, AlH3 turned rigidly by 30 degrees: 0.86 kJ/mol
ethylalane side after partial descent: C beta-H 1.116, Al-H 2.018 angstrom
free alane Al-H 1.540, free ethene C-C 1.315 angstrom
Total energies in hartree: HF, MP2, CCSD(T)
  saddle: -321.618994, -321.940291, -321.995431
  pi complex: -321.652350, -321.963841, -322.018428
  AlH3: -243.613798, -243.666242, -243.685528
  C2H4: -78.031335, -78.281254, -78.317742
T1 diagnostic: saddle 0.0181, complex 0.0126
HF: barrier from complex 87.6, from products 68.6, binding 18.9 kJ/mol
MP2: barrier from complex 61.8, from products 18.9, binding 42.9 kJ/mol
CCSD(T): barrier from complex 60.4, from products 20.6, binding 39.8 kJ/mol
CCSD(T) barriers: from complex 14.4, from products 4.9 kcal/mol
MP2 minus HF: barrier from complex -25.7, from products -49.7, binding 24.0 kJ/mol
CCSD(T) minus HF: barrier from complex -27.2, from products -48.0, binding 20.8 kJ/mol
MP2 minus CCSD(T): barrier from complex 1.5, from products -1.7, binding 3.1 kJ/mol
AlH3 MP2 correlation energy: explicit sum -0.052444, library -0.052444 hartree
basis superposition at complex: HF 7.1, MP2 16.6 kJ/mol
basis superposition at saddle: HF 10.5, MP2 29.1 kJ/mol
largest size-consistency error, STO-3G: 0.0002 kJ/mol
Wigner factor at 550 K 1.23, equivalent barrier lowering 1.0 kJ/mol
no test failed
```
